# Why the HOMO-LUMO Gap Alone Cannot Rank Leveller Adsorption

## 1. Definitions and conventions

A leveller is a plating additive that adsorbs on the growing metal and slows deposition there. Its adsorption strength is a free energy with many parts. These notes isolate one part, the mixing of the leveller's frontier orbitals with the metal, and ask what the gap of the isolated molecule says about it.

Let $\varepsilon_H$ be the energy of the highest occupied molecular orbital (HOMO), $\varepsilon_L$ that of the lowest unoccupied one (LUMO), and $E_F$ the Fermi level of the metal, all measured from the same vacuum zero. Define

$$
g=\varepsilon_L-\varepsilon_H,\qquad a=E_F-\varepsilon_H,\qquad b=\varepsilon_L-E_F .
$$

Then $g=a+b$. The Fermi level lies inside the gap, so $a>0$ and $b>0$. The gap belongs to the molecule, whereas $a$ and $b$ belong to the molecule and the metal together. A shift of both molecular levels by the same amount leaves $g$ unchanged but changes $a$ and $b$ in opposite directions.

The model has these assumptions:

- The HOMO mixes with one metal orbital and the LUMO with another. Both metal orbitals lie at $E_F$.
- All orbitals are orthogonal. The couplings $V_H$ and $V_L$ are real and, without loss of generality, positive.
- Each orbital holds two electrons, which do not repel one another. The temperature is zero and the nuclei are fixed.
- The metal is a reservoir that supplies or takes up electrons at energy $E_F$.

Because electrons can enter or leave the reservoir, the quantity to minimize is $\Omega=E-E_FN$, where $E$ is the electronic energy and $N$ the number of electrons in the orbitals considered. Measuring levels from $E_F$ absorbs the second term, so $\Omega$ is twice the sum of the negative levels. The mixing strength is

$$
S=\Omega_{\text{uncoupled}}-\Omega_{\text{coupled}},
$$

which is positive when mixing releases energy.

## 2. Donation from the HOMO

In the basis of the HOMO and its metal partner, the matrix is

$$
\begin{pmatrix}-a&V_H\\V_H&0\end{pmatrix}.
$$

Its levels satisfy $E(E+a)-V_H^2=0$, hence

$$
E_\pm=\tfrac12\left[-a\pm\sqrt{a^2+4V_H^2}\right].
$$

The root exceeds $a$, so $E_-$ is negative and filled, while $E_+$ is positive and empty. Before coupling, the filled HOMO contributes $-2a$. The metal orbital contributes nothing, whatever its occupation, because it lies at the zero of energy. Therefore

$$
S_H=-2a-2E_-=\sqrt{a^2+4V_H^2}-a .
$$

It is convenient to define

$$
f(x,V)=\sqrt{x^2+4V^2}-x ,
$$

so that $S_H=f(a,V_H)$.

The charge moved follows from the same level. The derivative of $E_-$ with respect to the HOMO energy $-a$ is the HOMO weight $w$ in that state:

$$
w=\frac{\partial E_-}{\partial(-a)}=\frac12\left(1+\frac{a}{\sqrt{a^2+4V_H^2}}\right).
$$

The HOMO held two electrons and now holds $2w$. The number donated is

$$
n_{\rm don}=2-2w=1-\frac{a}{\sqrt{a^2+4V_H^2}} .
$$

## 3. Acceptance into the LUMO

For the LUMO, $-a$ is replaced by $+b$:

$$
E_\pm=\tfrac12\left[b\pm\sqrt{b^2+4V_L^2}\right].
$$

Again the lower level is filled and the upper one empty. Before coupling the LUMO is empty and $\Omega$ is zero, so

$$
S_L=0-2E_-=\sqrt{b^2+4V_L^2}-b=f(b,V_L).
$$

The LUMO weight in the filled level is $\partial E_-/\partial b$. Two electrons occupy that level, which gives

$$
n_{\rm acc}=2\frac{\partial E_-}{\partial b}=1-\frac{b}{\sqrt{b^2+4V_L^2}} .
$$

## 4. The total, and what the gap leaves out

The two blocks are independent, so

$$
\boxed{S=f(a,V_H)+f(b,V_L)} .
$$

Numerical diagonalization in the full many-electron space of the four orbitals agrees with this formula to $10^{-9}$ eV for $(a,b,V_H,V_L)=(2.0,2.0,0.6,0.6)$, $(0.8,4.2,0.6,0.6)$ and $(1.3,0.7,0.9,0.2)$ eV.

Three derivatives show how each channel responds to distance and coupling:

$$
\frac{\partial f}{\partial x}=\frac{x}{\sqrt{x^2+4V^2}}-1<0,\qquad
\frac{\partial f}{\partial V}=\frac{4V}{\sqrt{x^2+4V^2}}>0,
$$

$$
\frac{\partial^2f}{\partial x^2}=\frac{4V^2}{(x^2+4V^2)^{3/2}}>0 .
$$

A more distant level mixes less, a stronger coupling mixes more, and the loss with distance is steepest close to the Fermi level.

For weak coupling, $\sqrt{x^2+4V^2}\approx x+2V^2/x$. With $V_H=V_L=V$, the leading term is

$$
S\approx2V^2\left(\frac1a+\frac1b\right)=\frac{2V^2g}{ab}.
$$

The gap stands in the numerator here. This does not mean that a larger gap strengthens the bond, because $a$ and $b$ cannot both stay fixed while $g$ changes. At midgap, $a=b=g/2$ and $S\approx8V^2/g$, which does fall with the gap.

The gap rule, by which a smaller gap means stronger mixing, therefore has a domain of validity. Suppose that a series of molecules has common couplings and a common relative alignment, $a=\lambda g$ and $b=(1-\lambda)g$ with fixed $0<\lambda<1$. Increasing $g$ then increases both distances, and $S$ falls. More generally, at equal couplings a molecule with both $a$ and $b$ larger mixes less. A larger sum $a+b$ does not guarantee that both are larger.

## 5. Four molecules that separate the contributions

Take $E_F=-4.8$ eV and four model levellers with $V_H=V_L=V$. Energies are in eV.

| | $g$ | $a$ | $b$ | $V$ | $S$ |
|---|---|---|---|---|---|
| A | 4.0 | 2.0 | 2.0 | 0.6 | 0.665 |
| B | 5.0 | 0.8 | 4.2 | 0.6 | 0.810 |
| C | 5.0 | 2.5 | 2.5 | 0.9 | 1.161 |
| D | 5.0 | 2.5 | 2.5 | 0.6 | 0.546 |

The arithmetic for A and B is

$$
S_A=2\left(\sqrt{4.00+1.44}-2.0\right)=2(0.3324)=0.665\ \text{eV},
$$

$$
S_B=\left(\sqrt{0.64+1.44}-0.8\right)+\left(\sqrt{17.64+1.44}-4.2\right)
=0.642+0.168=0.810\ \text{eV}.
$$

Molecule D is the common reference, and each of the others differs from it in one respect:

- **Gap.** Going from A to D widens the gap at fixed coupling and midgap alignment. $S$ falls by 0.119 eV, as the gap rule says.
- **Alignment.** Going from D to B moves the levels relative to the metal at fixed gap and coupling. $S$ rises by 0.264 eV.
- **Coupling.** Going from D to C raises $V$ by half at fixed gap and alignment. $S$ rises by 0.615 eV.

For these chosen steps, either of the last two changes outweighs the first. B exceeds A by 0.146 eV, or 14.0 kJ/mol, and C exceeds A by 0.496 eV, although both have the larger gap.

## 6. How much alignment is enough?

Hold $g$ and $V$ fixed and move the Fermi level through the gap. Then $S(a)=f(a,V)+f(g-a,V)$ and

$$
\frac{dS}{da}=f'(a)-f'(g-a),
$$

where the prime denotes $\partial f/\partial x$. Since $f'$ increases with its argument, this slope is negative for $a<g/2$ and positive for $a>g/2$. Midgap is the minimum, and $S$ rises towards either edge. The gain at the near level exceeds the loss at the far one.

Can this always overcome a larger gap? Let molecule 1 sit at midgap with gap $g_1$, and let molecule 2 have a larger gap $g_2$ and the same $V$. As the Fermi level approaches an edge of molecule 2,

$$
S_2\to f(0,V)+f(g_2,V)=2V+f(g_2,V)>2V .
$$

Reversal is thus assured if $S_1=2f(g_1/2,V)\le2V$. This condition reads

$$
\sqrt{\frac{g_1^2}{4}+4V^2}\le V+\frac{g_1}{2}.
$$

Both sides are positive, so squaring is allowed:

$$
\frac{g_1^2}{4}+4V^2\le V^2+g_1V+\frac{g_1^2}{4}
\quad\Longleftrightarrow\quad g_1\ge3V .
$$

When this holds, every larger gap $g_2$ has alignments that reverse the order. When $g_1<3V$, the midgap rival has $S_1>2V$. Since $f(g_2,V)\to0$ as $g_2$ grows, a sufficiently large second gap can no longer win by alignment alone.

For molecule A, $g_1=4.0$ eV and $3V=1.8$ eV, so reversal is possible. With $g_2=5$ eV and $V=0.6$ eV, it occurs when the HOMO is less than 1.27 eV below $E_F$. B, at 0.8 eV, meets this condition. Because the couplings are equal, a LUMO less than 1.27 eV above $E_F$ would serve equally well.

## 7. How much coupling is enough?

Now keep molecule 2 at midgap and vary its coupling. It equals a rival of strength $S_1$ when each channel supplies $s=S_1/2$:

$$
\sqrt{\frac{g_2^2}{4}+4V_*^2}=\frac{g_2}{2}+s .
$$

Squaring and cancelling $g_2^2/4$ gives $4V_*^2=s(g_2+s)$, hence

$$
V_*=\tfrac12\sqrt{s(g_2+s)} .
$$

For A as the rival, $s=0.3324$ eV and $g_2=5$ eV give $V_*=0.666$ eV. An increase of 11 percent over 0.6 eV cancels the effect of a gap that is 25 percent larger. The weak-coupling form $8V^2/g$ explains the proportion: coupling enters squared and the gap to the first power, so the required factor is about $\sqrt{1.25}=1.12$.

Coupling can also undo a reversal made by alignment. If the coupling of B falls from 0.60 to 0.532 eV, B only equals A, and below that value the gap order returns. Coupling depends on the contact: which atoms face the metal, how far away they are, and how the orbital is oriented. None of this is contained in $g$.

## 8. The same two molecules in both orders

One might hope to repair the gap rule with a better function of the gap. Moving the Fermi level at fixed molecular levels and couplings shows why no such function can work. Raising $E_F$ increases $a$ and decreases $b$ equally, so

$$
\frac{dS}{dE_F}=\frac{\partial f(a,V_H)}{\partial a}-\frac{\partial f(b,V_L)}{\partial b}
=n_{\rm acc}-n_{\rm don}.
$$

A net donor loses strength when the metal's electrons are raised in energy, and a net acceptor gains. At $E_F=-4.8$ eV, A donates and accepts 0.143 electrons each, so its initial slope is zero. B donates 0.445 and accepts 0.038 electrons, so its slope is $-0.407$.

The strengths become equal after a shift of 0.40 eV. After a shift of 0.8 eV the distances are $(a,b)=(2.8,1.2)$ eV for A and $(1.6,3.4)$ eV for B, and

$$
S_A=0.246+0.497=0.743\ \text{eV},\qquad S_B=0.400+0.206=0.606\ \text{eV}.
$$

The order has changed although both isolated gaps are the same as before. A rule that receives the two gaps and nothing else must return the same order both times. It is therefore wrong for one of the two metals.

## 9. Weighing the neglected contributions

The first six corrections below are applied one at a time with the same $V$. With each of them, D stays below A, and A below both B and C. After the 0.8 eV shift, A is above B. The full values are in the numerical output.

**A metal band.** Replace each metal orbital by a half-filled semi-infinite chain of half width 5 eV, coupled through its end orbital. To second order, the HOMO gains $2V^2\sum_k w_k/(a+E_k)$ from empty states at energies $E_k>0$, where $w_k$ is their weight on the end orbital. These weights sum to one half by the symmetry of the band. The gain is therefore below $V^2/a$, less than half the two-level value $2V^2/a$. The calculated totals are 0.197 eV for A and 0.221 eV for B. The reversal survives, but its margin is now 0.024 eV, about the thermal energy $k_BT=0.026$ eV at 298 K. The shift that exchanges A and B becomes 0.33 eV.

**One shared metal orbital.** If HOMO and LUMO compete for the same orbital, to second order they move it by $V^2/a-V^2/b$. If this is positive, the orbital is empty and the release is $2V^2/a$. If it is negative, filling it adds $2(V^2/b-V^2/a)$, for a total of $2V^2/b$. The larger channel remains instead of the sum. The full three-level values are 0.345 eV for A and 0.673 eV for B, so the nearer edge matters even more.

**Electron repulsion.** Moving two electrons costs extra repulsion. If it is very large, at most one electron moves in each channel. For the HOMO, the state with both electrons at home couples to the singlet with one electron on the metal, at energy $a$, with strength $\sqrt2V$. The release is then $\tfrac12[\sqrt{a^2+8V^2}-a]$, and the LUMO channel has the same form with $b$. B falls from 0.810 to 0.703 eV and A from 0.665 to 0.623 eV. The stronger donor loses more.

**Image shift.** A charge left on the molecule is attracted by its image. At distance $d=0.3$ nm from the image plane, in a medium of electronic permittivity 1.8, both $a$ and $b$ fall by

$$
P=\frac{e^2}{16\pi\varepsilon_0\varepsilon d}=0.67\ \text{eV}.
$$

This raises A to 0.921 eV and B to 1.272 eV. For B, $a$ is then only 0.13 eV. A slightly larger shift would carry its HOMO past the Fermi level, outside the assumptions of the model. The fixed shift is itself a simplification: the image energy depends on the net charge of the molecule, which is zero when donation and acceptance balance.

**Temperature.** At 298 K, the strengths fall by about 0.07 eV. Two isolated metal orbitals at $E_F$ contribute $-4k_BT\ln2=-0.071$ eV to $\Omega$ before coupling, and mixing removes most of this. The loss is nearly common to all four molecules. It is a feature of isolated sharp levels placed exactly at $E_F$: with the metal band above, the strengths of A and B change by less than 0.001 eV between zero temperature and 298 K.

**Filled-shell repulsion.** The HOMO also meets filled metal orbitals. For two filled levels $e_1,e_2$ with overlap $s_o$ and matrix element $H_{12}$, the sum of the mixed levels is $(e_1+e_2-2s_oH_{12})/(1-s_o^2)$. Subtracting $e_1+e_2$, doubling for spin and writing $\bar e=(e_1+e_2)/2$ gives

$$
R=\frac{4s_o(\bar e s_o-H_{12})}{1-s_o^2}=\frac{4s_oV}{1-s_o^2},
$$

where $V=\bar e s_o-H_{12}$ is the effective coupling. The Wolfsberg-Helmholz estimate $H_{12}=1.75\,s_o\bar e$ fixes $s_o=V/(0.75|\bar e|)$. One orbital held filled at $E_F$ then costs A 0.337 eV and B 0.378 eV, leaving 0.327 and 0.432 eV. For C the cost is 0.743 eV: stronger coupling buys repulsion as well as bonding. Holding the orbital filled at $E_F$ is artificial, because mixing pushes the antibonding level above $E_F$, where the reservoir would empty it. For an orbital 3 eV below $E_F$ both mixed levels stay filled, and the same formula gives a cost of 0.266 eV for A and 0.291 eV for B.

**Band and filled-shell repulsion together.** Here the result depends on where the filled states lie. If an orbital held filled at $E_F$ is added to the band, the net values are $-0.140$, $-0.157$, $-0.353$ and $-0.152$ eV for A, B, C and D. With the filled orbital 3 eV below $E_F$ they are about $-0.07$, $-0.07$, $-0.20$ and $-0.09$ eV. All are still repulsive, and A and B are level. If the repulsion comes instead from the band's own half-filled end orbital, the chain can be solved with the overlap $s_o$ between that orbital and the HOMO. The net values are then 0.037, 0.064, 0.046 and 0.013 eV: all are weakly attractive, and B and C are again above A. This outcome depends on the Wolfsberg-Helmholz factor. With 1.5 instead of 1.75 the values become $-0.010$, 0.024, $-0.057$ and $-0.034$ eV, so only B is attractive and C falls below A. These estimates differ in sign and in order, so neither is a robust prediction for a real surface. This uncertainty does not rescue the gap as a sufficient descriptor, since B, C and D have equal gaps and still differ.

**Dispersion.** For a molecule and a metal each described by one oscillator, the nonretarded attraction is

$$
E_{\rm disp}=\frac{\alpha}{8d^3}\,\frac{\omega_1\omega_2}{\omega_1+\omega_2}.
$$

A polarizability volume $\alpha=0.015$ nm³, oscillator energies of 10 eV and $d=0.3$ nm give 0.35 eV. If the polarizability volume of A exceeded that of B by 42 percent of 0.015 nm³, A would make up its two-level deficit against B.

## 10. Beside a copper plating bath

The value $E_F=-4.8$ eV is of the rough size of the work function of copper, and gaps of 4 to 5 eV are of the size that density functionals give for a small organic additive. For thiourea in the 6-31G* basis the orbital gap is about 4.0 eV with PBE and 5.7 eV with B3LYP, and diffuse functions lower the B3LYP value by about 0.5 eV. Such gaps depend on the method and are not measured charge gaps. The charge gap, ionization energy minus electron affinity, is usually underestimated by these functionals for an isolated small molecule, so the distances $a$ and $b$ used here may be too short for a real one. The couplings are round choices, not data for a named leveller. The raised level, $-4.0$ eV, is far from typical for clean copper and was chosen to make the exchange clear. In a bath, a more negative electrode potential raises the metal's electrons relative to the molecule, but only by the part of the potential drop that lies between them. A shift of 0.3 to 0.4 eV therefore needs at least 0.3 to 0.4 V.

The assumption of one sharp metal level is broken by any real copper surface. In the band estimate above, this lowers $S$ by a factor of about three to four. Filled-shell repulsion may then cancel most of the frontier contribution or even make it repulsive, in which case binding must come from elsewhere. Displacement of water, adsorbed chloride, ion pairing and polymer conformation are all outside the model. A screening of levellers by frontier orbitals thus needs at least the alignment at the working potential and the coupling in a realistic contact geometry. Even then it ranks one contribution to adsorption, not levelling performance.

## Computed results

```
Fermi level -4.8 eV; raised Fermi level -4.0 eV
A: HOMO -6.8, LUMO -2.8, gap 4.0, a 2.0, b 2.0, V 0.6 eV
B: HOMO -5.6, LUMO -0.6, gap 5.0, a 0.8, b 4.2, V 0.6 eV
C: HOMO -7.3, LUMO -2.3, gap 5.0, a 2.5, b 2.5, V 0.9 eV
D: HOMO -7.3, LUMO -2.3, gap 5.0, a 2.5, b 2.5, V 0.6 eV
A: HOMO part 0.3324, LUMO part 0.3324, S 0.6648 eV
A: donated 0.143, accepted 0.143 electrons
B: HOMO part 0.6422, LUMO part 0.1681, S 0.8103 eV
B: donated 0.445, accepted 0.038 electrons
C: HOMO part 0.5806, LUMO part 0.5806, S 1.1612 eV
C: donated 0.188, accepted 0.188 electrons
D: HOMO part 0.2731, LUMO part 0.2731, S 0.5462 eV
D: donated 0.098, accepted 0.098 electrons
A at raised Fermi level: a 2.8, b 1.2, HOMO part 0.2463, LUMO part 0.4971 eV
B at raised Fermi level: a 1.6, b 3.4, HOMO part 0.4000, LUMO part 0.2056 eV
S(B)-S(A) 0.1455 eV = 14.0 kJ/mol
S(C)-S(A) 0.4964 eV
critical a for gap 5 eV, V 0.6 eV: 1.273 eV
critical V for gap 5 eV at midgap: 0.6657 eV
V of B that restores the gap order: 0.5324 eV
Fermi shift exchanging A and B, two-level: 0.396 eV
Fermi shift exchanging A and B, band: 0.334 eV
band half width 5.0 eV; pair repulsion 4.0 eV
image distance 0.3 nm, permittivity 1.8, shift 0.667 eV
temperature 298 K, kT 0.0257 eV
A: overlap 0.138, filled-shell repulsion 0.337 eV
B: overlap 0.154, filled-shell repulsion 0.378 eV
C: overlap 0.198, filled-shell repulsion 0.743 eV
D: overlap 0.132, filled-shell repulsion 0.323 eV
Net energy released, eV (last two: raised Fermi level)
effect                               A       B       C       D    A up    B up
two-level model                  0.665   0.810   1.161   0.546   0.743   0.606
metal band                       0.197   0.221   0.390   0.171   0.211   0.182
one shared metal orbital         0.345   0.673   0.611   0.280   0.523   0.414
pair repulsion 4 eV              0.644   0.740   1.121   0.535   0.705   0.585
pair repulsion very large        0.623   0.703   1.068   0.522   0.676   0.566
image shift                      0.921   1.272   1.472   0.716   1.094   0.839
bath temperature                 0.594   0.741   1.090   0.475   0.673   0.535
filled-shell repulsion           0.327   0.432   0.418   0.223   0.380   0.194
band + filled-shell (no test)   -0.140  -0.157  -0.353  -0.152  -0.152  -0.229
polarizability volume 0.015 nm^3, oscillators 10 and 10 eV
dispersion estimate 0.347 eV
polarizability difference cancelling S(B)-S(A): 42 percent
```
